# Why More Silicon Tetrachloride Can Slow, Stop and Reverse Silicon Growth: a program that tests the result

```python
# RESULT UNDER TEST: silicon growth from SiCl4 in H2 rises, peaks, and turns into
# etching as the SiCl4 feed fraction y grows. With the surface gas in equilibrium
# with solid Si and a stagnant film of equal diffusivities D and thickness delta,
#   G = (c D/delta) V_m [ln E/(E-1)] [x(HCl) - 2 x(SiCl2) - x(SiHCl3)]/4
# x: mole fractions at the surface; E = (Cl atoms per gas molecule there)/(4 y);
# c: gas concentration; V_m: molar volume of Si; G > 0 is growth.
# Each gas species with nCl chlorine and nH hydrogen atoms has the pressure
#   p = kappa * lam**nCl * eta**nH, lam = p(SiCl4)**(1/4), eta = p(H2)**(1/2).
# Reaction data are rough rounded values; pressures are in bar.
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, fsolve, minimize, minimize_scalar

R = const.R
T0 = 1500.0            # K
P = 1.0                # bar
D = 5.0e-4             # m^2/s
DELTA = 1.0e-2         # m
V_M = const.physical_constants['molar volume of silicon'][0]
K_FILM = P * 1e5 / (R * T0) * D / DELTA      # mol/(m^2 s)
TO_UM_MIN = K_FILM * V_M * 60e6              # film flux unit -> um/min

# enthalpy (kJ/mol) and entropy (J/(mol K)) of reaction, rough
REACTIONS = {
    'A': (280.0, 155.0),   # SiCl4 + 2 H2 = Si + 4 HCl
    'B': (310.0, 190.0),   # SiCl4 + Si = 2 SiCl2
    'C': (70.0, 35.0),     # SiCl4 + H2 = SiHCl3 + HCl
    'D': (80.0, 25.0),     # SiHCl3 + H2 = SiH2Cl2 + HCl
    'E': (175.0, 65.0),    # 3/4 SiCl4 + 1/4 Si = SiCl3
    'F': (25.0, -85.0),    # Si + 2 H2 = SiH4
}
ATOMS = {  # numbers of Si, H, Cl
    'H2': (0, 2, 0), 'SiCl4': (1, 0, 4), 'HCl': (0, 1, 1),
    'SiCl2': (1, 0, 2), 'SiHCl3': (1, 1, 3), 'SiH2Cl2': (1, 2, 2),
    'SiCl3': (1, 0, 3), 'SiH4': (1, 4, 0)}
MAIN = ('H2', 'SiCl4', 'HCl', 'SiCl2', 'SiHCl3')
ALL = tuple(ATOMS)


def equilibrium_constants(T, shift=None):
    shift = shift or {}
    return {r: np.exp(-((h + shift.get(r, 0.0)) * 1e3 - T * s) / (R * T))
            for r, (h, s) in REACTIONS.items()}


class SaturatedGas:
    """Gas at total pressure P in equilibrium with solid silicon."""

    def __init__(self, T=T0, species=MAIN, shift=None):
        K = equilibrium_constants(T, shift)
        kap = {'H2': 1.0, 'SiCl4': 1.0, 'HCl': K['A']**0.25,
               'SiCl2': K['B']**0.5, 'SiCl3': K['E'], 'SiH4': K['F']}
        kap['SiHCl3'] = K['C'] / kap['HCl']
        kap['SiH2Cl2'] = K['D'] * kap['SiHCl3'] / kap['HCl']
        self.species = species
        self.kappa = np.array([kap[s] for s in species])
        self.n_si, self.n_h, self.n_cl = np.array(
            [ATOMS[s] for s in species], float).T
        self.score = self.n_cl / 4 - self.n_si   # Si deposited per molecule
        dry = self.n_h == 0
        self.a_max = brentq(lambda a: np.sum(
            self.kappa[dry] * np.exp(self.n_cl[dry] * a)) - P, -50, 5,
            xtol=1e-14)

    def pressures(self, a):
        """Partial pressures at ln(lam) = a and total pressure P."""
        def p(b):
            return self.kappa * np.exp(self.n_cl * a + self.n_h * b)
        b = brentq(lambda b: p(b).sum() - P, -60, 0.5 * np.log(P) + 1e-6,
                   xtol=1e-14)
        return p(b)

    def at_feed(self, y):
        """Surface pressures when Cl/H equals that of the feed."""
        target = np.log(2 * y / (1 - y))

        def mismatch(a):
            p = self.pressures(a)
            return np.log((self.n_cl @ p) / (self.n_h @ p)) - target
        return self.pressures(brentq(mismatch, -40, self.a_max - 1e-10,
                                     xtol=1e-13))

    def flux(self, y):
        """Silicon flux to the surface in units c D/delta, and E."""
        x = self.at_feed(y) / P
        E = (self.n_cl @ x) / (4 * y)
        stefan = 1.0 if abs(E - 1) < 1e-9 else np.log(E) / (E - 1)
        return stefan * (self.score @ x), E

    def crossing(self):
        return brentq(lambda y: self.flux(y)[0], 1e-3, 0.999, xtol=1e-11)


gas = SaturatedGas()
K = equilibrium_constants(T0)
y_zero = gas.crossing()
peak = minimize_scalar(lambda y: -gas.flux(y)[0], bounds=(1e-4, y_zero),
                       method='bounded', options={'xatol': 1e-8})
y_peak, g_peak = peak.x, -peak.fun * TO_UM_MIN


# --- Test: deposited silicon from direct Gibbs energy minimization ---
def deposit_by_gibbs(y):
    mu_hcl = -np.log(K['A']) / 4
    mu = np.array([0.0, 0.0, mu_hcl, -np.log(K['B']) / 2,
                   -np.log(K['C']) - mu_hcl])   # Si, H2, SiCl4 set to zero

    def amounts(v):
        h, s, t = np.exp(v)
        return np.array([(2 * (1 - y) - h - t) / 2,
                         (4 * y - h - 2 * s - 3 * t) / 4, h, s, t])

    def gibbs(v):
        n = amounts(v)
        if n.min() <= 0:
            return 1e3
        return float(n @ (mu + np.log(n * P / n.sum())))
    v = np.log(np.array([0.5, 0.1, 0.1]) * y)
    for _ in range(3):
        v = minimize(gibbs, v, method='Nelder-Mead',
                     options={'xatol': 1e-10, 'fatol': 1e-15,
                              'maxiter': 3000, 'maxfev': 3000}).x
    n = amounts(v)
    return y - n[1] - n[3] - n[4]


gibbs_rows = []
for y in (0.02, 0.30):
    x = gas.at_feed(y) / P
    E = gas.flux(y)[1]
    formula = (x[2] - 2 * x[3] - x[4]) / (4 * E)
    direct = deposit_by_gibbs(y)
    assert abs(direct - formula) < 2e-6
    gibbs_rows.append((y, direct, formula))


# --- Test: species transport equations solved by shooting ---
def silicon_flux_by_shooting(y):
    feed = np.array([1 - y, y, 0.0, 0.0, 0.0])

    def surface(f):
        x, steps = feed.copy(), 40
        dz = 1.0 / steps

        def slope(u):
            return u * f.sum() - f
        for _ in range(steps):
            k1 = slope(x)
            k2 = slope(x + dz * k1 / 2)
            k3 = slope(x + dz * k2 / 2)
            k4 = slope(x + dz * k3)
            x = x + dz * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        return x

    def residual(f):
        h2, s4, h, s2, s3 = surface(f) * P
        return [h**4 - K['A'] * s4 * h2**2, s2**2 - K['B'] * s4,
                s3 * h - K['C'] * s4 * h2, gas.n_cl @ f, gas.n_h @ f]
    guess = feed - gas.at_feed(y) / P            # start value only
    f = fsolve(residual, guess, xtol=1e-13)
    assert np.max(np.abs(residual(f))) < 1e-10
    return gas.n_si @ f


shoot_rows = []
for y in (0.03, 0.20):
    direct, formula = silicon_flux_by_shooting(y), gas.flux(y)[0]
    assert abs(direct - formula) < 1e-6
    shoot_rows.append((y, direct * TO_UM_MIN, formula * TO_UM_MIN))

# --- Test: one crossing, one maximum, rising Cl/H along the pressure curve ---
grid = np.concatenate([np.geomspace(1e-4, 0.02, 40),
                       np.linspace(0.021, 0.999, 200)])
curve = np.array([gas.flux(y)[0] for y in grid])
assert np.count_nonzero(np.diff(np.sign(curve))) == 1
assert np.all(np.diff(curve[grid < y_peak]) > 0)
assert np.all(np.diff(curve[(grid > y_peak) & (grid < 0.9)]) < 0)
ratios = []
for a in np.linspace(-8, gas.a_max - 1e-4, 150):
    p = gas.pressures(a)
    ratios.append((gas.n_cl @ p) / (gas.n_h @ p))
assert np.all(np.diff(ratios) > 0)
assert abs(gas.flux(1e-5)[0] / 1e-5 - 1) < 0.01   # full conversion limit

# --- Test: which species cause net etching ---
only_hcl = SaturatedGas(species=('H2', 'SiCl4', 'HCl'))
curve_hcl = np.array([only_hcl.flux(y)[0] for y in grid])
assert np.all(curve_hcl > 0)
assert 0 < np.argmax(curve_hcl) < len(grid) - 1
no_trichloro = SaturatedGas(species=('H2', 'SiCl4', 'HCl', 'SiCl2'))
no_dichloride = SaturatedGas(species=('H2', 'SiCl4', 'HCl', 'SiHCl3'))
y_no_tri, y_no_di = no_trichloro.crossing(), no_dichloride.crossing()
assert y_no_di > y_no_tri > y_zero
p = no_trichloro.at_feed(y_no_tri)
assert abs(p[1] / p[0]**2 / (K['A'] / (16 * K['B']**2)) - 1) < 1e-6

# --- Sizes of neglected effects ---
# unequal diffusivities relative to SiCl4 (rough), dilute film, no Stefan flow
REL_D = np.array([1.0, 1.0, 2.0, 1.3, 1.1])     # order of MAIN; H2 is balance


def dilute_film(rel_d):
    def feed(a):
        return gas.n_cl @ (rel_d * gas.pressures(a)) / (4 * P)

    def flux(a):
        return gas.score @ (rel_d * gas.pressures(a)) / P
    a0 = brentq(flux, -6, gas.a_max - 1e-6)
    top = minimize_scalar(lambda a: -flux(a), bounds=(-6, a0),
                          method='bounded', options={'xatol': 1e-8})
    return feed(a0), feed(top.x), -top.fun * TO_UM_MIN


zero_eq, peak_eq, rate_eq = dilute_film(np.ones(5))
zero_un, peak_un, rate_un = dilute_film(REL_D)
assert abs(zero_eq / y_zero - 1) < 0.10          # Stefan flow is a small effect
assert zero_un > zero_eq and peak_un > peak_eq
y_low = SaturatedGas(shift={'A': 10, 'B': -10}).crossing()
y_high = SaturatedGas(shift={'A': -10, 'B': 10}).crossing()
assert y_low < y_zero < y_high
full = SaturatedGas(species=ALL)
y_full = full.crossing()
y_silane = np.exp(brentq(lambda u: full.flux(np.exp(u))[0],
                         np.log(1e-7), np.log(1e-3)))
y_cool, y_hot = (SaturatedGas(T=T).crossing() for T in (1400.0, 1600.0))
assert y_cool > y_zero > y_hot
V_PRE, BARRIER = 1e7, 1.9                        # cm/s, eV, rough
v_surface = V_PRE * np.exp(-BARRIER * const.e / (const.k * T0))
v_film = D / DELTA * 100
kinetic_factor = 1 / (1 + v_film / v_surface)

print(f"Temperature {T0:.0f} K, pressure {P:.1f} bar")
print(f"Diffusivity {D*1e4:.1f} cm2/s, film thickness {DELTA*100:.1f} cm")
print(f"Molar volume of Si {V_M*1e6:.3f} cm3/mol")
print(f"Film conductance c*D/delta {K_FILM:.4f} mol/(m2 s)")
print(f"Rate if all SiCl4 converted {TO_UM_MIN*0.01:.3f} um/min per 0.01 feed")
for r in REACTIONS:
    print(f"Reaction {r}: dH {REACTIONS[r][0]:.0f} kJ/mol, "
          f"dS {REACTIONS[r][1]:.0f} J/(mol K), K {K[r]:.4g}")
print("kappa (bar units) HCl, SiCl2, SiHCl3: "
      + ", ".join(f"{v:.4f}" for v in gas.kappa[2:]))
print("Surface pressures in mbar; growth G in um/min; E dimensionless")
print("feed y    H2    SiCl4     HCl   SiCl2  SiHCl3      E       G")
for y in (0.001, 0.01, 0.02, y_peak, 0.05, y_zero, 0.2, 0.3):
    p, (f, E) = gas.at_feed(y) * 1000, gas.flux(y)
    print(f"{y:.4f} {p[0]:6.1f} {p[1]:8.4f} {p[2]:7.2f} {p[3]:7.3f} "
          f"{p[4]:7.3f} {E:7.4f} {f*TO_UM_MIN + 0.0:8.3f}")
print(f"Feed fraction of fastest growth {y_peak:.4f}")
print(f"Fastest growth {g_peak:.3f} um/min")
print(f"Share of full-conversion rate at the peak "
      f"{g_peak/(TO_UM_MIN*y_peak):.3f}")
print(f"Feed fraction of zero growth {y_zero:.4f}")
for y, d, f in gibbs_rows:
    print(f"Si deposited per mol feed, y={y:.2f}: Gibbs {d:.6f}, "
          f"formula {f:.6f} mol")
for y, d, f in shoot_rows:
    print(f"Growth, y={y:.2f}: shooting {d:.5f}, formula {f:.5f} um/min")
print(f"HCl the only product: lowest G on grid "
      f"{curve_hcl.min()*TO_UM_MIN:.4f} um/min")
print(f"HCl the only product: grid point of highest G, feed {grid[np.argmax(curve_hcl)]:.2f}")
print(f"Zero-growth feed without SiHCl3 {y_no_tri:.4f}")
print(f"Zero-growth feed without SiCl2 {y_no_di:.4f}")
print(f"Zero-growth feed at 1400 K {y_cool:.4f}, at 1600 K {y_hot:.4f}")
print("Relative D of HCl, SiCl2, SiHCl3 (SiCl4 = 1): "
      + ", ".join(f"{v:.1f}" for v in REL_D[2:]))
print(f"Dilute film, equal D: zero {zero_eq:.3f}, peak {peak_eq:.3f}, "
      f"{rate_eq:.2f} um/min")
print(f"Dilute film, unequal D: zero {zero_un:.3f}, peak {peak_un:.3f}, "
      f"{rate_un:.2f} um/min")
print(f"Zero-growth feed, dH(A)+10 and dH(B)-10 kJ/mol: {y_low:.4f}")
print(f"Zero-growth feed, dH(A)-10 and dH(B)+10 kJ/mol: {y_high:.4f}")
print(f"Zero-growth feed with SiH2Cl2, SiCl3, SiH4 added {y_full:.4f}")
print(f"Feed below which H2 etches Si as SiH4 {y_silane:.2e}")
print(f"Surface velocity: prefactor {V_PRE:.0e} cm/s, barrier {BARRIER:.1f} eV")
print(f"Surface velocity {v_surface:.2f} cm/s, film velocity {v_film:.2f} cm/s")
print(f"Rate factor from surface kinetics {kinetic_factor:.2f}")
print("all assertions hold")
```

Output:

```
Temperature 1500 K, pressure 1.0 bar
Diffusivity 5.0 cm2/s, film thickness 1.0 cm
Molar volume of Si 12.059 cm3/mol
Film conductance c*D/delta 0.4009 mol/(m2 s)
Rate if all SiCl4 converted 2.901 um/min per 0.01 feed
Reaction A: dH 280 kJ/mol, dS 155 J/(mol K), K 0.02218
Reaction B: dH 310 kJ/mol, dS 190 J/(mol K), K 0.1347
Reaction C: dH 70 kJ/mol, dS 35 J/(mol K), K 0.2458
Reaction D: dH 80 kJ/mol, dS 25 J/(mol K), K 0.03312
Reaction E: dH 175 kJ/mol, dS 65 J/(mol K), K 0.002001
Reaction F: dH 25 kJ/mol, dS -85 J/(mol K), K 4.893e-06
kappa (bar units) HCl, SiCl2, SiHCl3: 0.3859, 0.3670, 0.6370
Surface pressures in mbar; growth G in um/min; E dimensionless
feed y    H2    SiCl4     HCl   SiCl2  SiHCl3      E       G
0.0010  996.0   0.0000    3.92   0.038   0.001  0.9990    0.279
0.0100  964.1   0.0556   32.72   2.737   0.403  0.9906    1.956
0.0200  934.7   0.4699   54.93   7.957   1.966  0.9828    2.710
0.0298  910.0   1.3672   70.79  13.572   4.320  0.9766    2.885
0.0500  866.4   4.6102   93.60  24.922  10.490  0.9668    2.453
0.0978  782.8  17.4792  124.14  48.527  27.091  0.9515    0.000
0.2000  639.9  58.6185  151.90  88.866  60.703  0.9328   -6.496
0.3000  520.8 109.7254  160.28 121.583  87.635  0.9210  -12.881
Feed fraction of fastest growth 0.0298
Fastest growth 2.885 um/min
Share of full-conversion rate at the peak 0.334
Feed fraction of zero growth 0.0978
Si deposited per mol feed, y=0.02: Gibbs 0.009425, formula 0.009425 mol
Si deposited per mol feed, y=0.30: Gibbs -0.046284, formula -0.046284 mol
Growth, y=0.03: shooting 2.88542, formula 2.88542 um/min
Growth, y=0.20: shooting -6.49636, formula -6.49636 um/min
HCl the only product: lowest G on grid 0.0290 um/min
HCl the only product: grid point of highest G, feed 0.34
Zero-growth feed without SiHCl3 0.1252
Zero-growth feed without SiCl2 0.5323
Zero-growth feed at 1400 K 0.1062, at 1600 K 0.0845
Relative D of HCl, SiCl2, SiHCl3 (SiCl4 = 1): 2.0, 1.3, 1.1
Dilute film, equal D: zero 0.093, peak 0.029, 2.85 um/min
Dilute film, unequal D: zero 0.249, peak 0.078, 8.04 um/min
Zero-growth feed, dH(A)+10 and dH(B)-10 kJ/mol: 0.0440
Zero-growth feed, dH(A)-10 and dH(B)+10 kJ/mol: 0.2139
Zero-growth feed with SiH2Cl2, SiCl3, SiH4 added 0.0868
Feed below which H2 etches Si as SiH4 4.89e-06
Surface velocity: prefactor 1e+07 cm/s, barrier 1.9 eV
Surface velocity 4.13 cm/s, film velocity 5.00 cm/s
Rate factor from surface kinetics 0.45
all assertions hold
```
